**Dielectric profile of a layer from supercell-averaged permittivities**

The potential φ of a charged defect in a layer obeys ∇·(ε₀ ε(z) ∇φ) = −ρ, where ρ is the defect charge density and ε(z) the dielectric tensor as a function of height. A periodic supercell calculation gives the permittivity of the whole cell, layer plus vacuum. The task is to recover from it a profile ε(z) and the in-plane screening lengths of the isolated layer.

**1. Premises and conventions**

The layer lies in the xy plane. SI units are used, and all permittivities are relative to ε₀.

(a) The response is static, linear and local. It is uniform in x and y, and its principal axes are x, y and z:

D_i(z) = ε₀ ε_i(z) E_i(z), i = x, y, z, with ε_i(z) > 0.

The functions ε_x(z) and ε_y(z) may differ, which is the in-plane anisotropy.

(b) The cell has period c along z. The average over it is ⟨f⟩ = (1/c) ∫ f(z) dz, taken over one period.

(c) The cell permittivities K_x, K_y and K_z are defined by ⟨D_i⟩ = ε₀ K_i ⟨E_i⟩. They describe the response to an applied field that is uniform in x and y, without free charge.

(d) Outside the layer ε_i = 1. The layer fits inside the cell, and its own response does not change when c is changed.

**2. Averages for an arbitrary profile**

The fields of premise (c) depend on z alone.

*In-plane field.* The x and y components of ∇×E = 0 reduce to dE_y/dz = 0 and dE_x/dz = 0. The tangential field therefore has the same value at every height, and ⟨E_x⟩ = E_x. Averaging D_x = ε₀ ε_x(z) E_x gives

⟨D_x⟩ = ε₀ ⟨ε_x⟩ E_x.

Comparison with the definition of K_x, and the same step for y, gives

K_x = ⟨ε_x⟩, K_y = ⟨ε_y⟩. (1)

*Normal field.* Without free charge, ∇·D = 0 reduces to dD_z/dz = 0. Now D_z has the same value at every height, while E_z = D_z/(ε₀ ε_z(z)) varies. Its average is

⟨E_z⟩ = (D_z/ε₀) ⟨1/ε_z⟩.

Since ⟨D_z⟩ = D_z, the definition of K_z gives

1/K_z = ⟨1/ε_z⟩. (2)

The permittivity itself is averaged in the plane, and its reciprocal is averaged along the normal.

**3. Quantities that do not depend on the period**

Subtract the vacuum value from both averages. Because ⟨1⟩ = 1, equations (1) and (2) become

c(K_x − 1) = ∫ [ε_x(z) − 1] dz, and likewise for y, (3)

c(1 − 1/K_z) = ∫ [1 − 1/ε_z(z)] dz. (4)

By premise (d) the integrands vanish in the vacuum, so the right-hand sides are properties of the layer and do not contain c. The cell permittivities themselves do depend on c, and all three tend to 1 as c → ∞.

**4. The equivalent slab**

Now take a uniform slab of thickness d ≤ c with permittivities ε_sx, ε_sy and ε_sz. The integrals in (3) and (4) are then the integrand times d, so that

K_x − 1 = (d/c)(ε_sx − 1), K_y − 1 = (d/c)(ε_sy − 1), (5)

1 − 1/K_z = (d/c)(1 − 1/ε_sz). (6)

Solving for the slab values gives

ε_sx = 1 + (c/d)(K_x − 1), ε_sy = 1 + (c/d)(K_y − 1), (7)

ε_sz = 1/[1 − b/d], b = c(1 − 1/K_z). (8)

For K_z > 1 the length b is positive, and a finite positive ε_sz requires

d > b. (9)

The cell data thus set a lower bound on the thickness of the equivalent slab. They do not fix the thickness itself. There are three data, K_x, K_y and K_z, but four unknowns, ε_sx, ε_sy, ε_sz and d. A second calculation with another period adds no independent equation, because the combinations in (3) and (4) keep their values. It does test premise (d). The thickness must therefore be chosen as a convention, and (7) and (8) then supply the permittivities that belong to this choice.

**5. In-plane screening lengths**

Define, for the slab,

r_x = d(ε_sx − 1)/2, r_y = d(ε_sy − 1)/2.

By (5) these lengths follow directly from the cell data:

r_x = c(K_x − 1)/2, r_y = c(K_y − 1)/2. (10)

By (3) they are independent of c, and (10) does not contain d. The factor 1/2 is chosen so that r_x and r_y are the screening lengths of a thin isolated layer, as the following steps show.

Let the isolated layer contain a free sheet charge σ cos(q_x x + q_y y), with q = √(q_x² + q_y²) > 0. Take the sheet limit: d → 0 with r_x, r_y and ε_sz held fixed. Integrating ∇·D = ρ over the thickness of the slab gives

D_z(top) − D_z(bottom) + ∂_x ∫ D_x dz + ∂_y ∫ D_y dz = σ cos(q_x x + q_y y). (11)

*The in-plane terms.* D_z remains finite in the limit, and so does E_z = D_z/(ε₀ ε_sz). The potential difference across the slab is at most d times the largest |E_z|, which tends to zero. The potential φ can therefore be taken as constant over the thickness, and

∫ D_x dz = −ε₀ d ε_sx ∂_xφ = −ε₀ (2r_x + d) ∂_xφ → −2ε₀ r_x ∂_xφ.

The y term has the same form with r_y.

*The normal terms.* In the vacuum ∇²φ = 0. The solution that has the in-plane wave of the charge and vanishes far from the layer is

φ = φ₀ e^(−q|z|) cos(q_x x + q_y y).

With D_z = −ε₀ ∂_zφ, the amplitude of D_z is +ε₀ q φ₀ just above the sheet and −ε₀ q φ₀ just below it. The difference is 2ε₀ q φ₀.

*Result.* Each second derivative ∂_x² or ∂_y² of the cosine gives a factor −q_x² or −q_y². Equation (11) becomes

2ε₀ q φ₀ + 2ε₀ (r_x q_x² + r_y q_y²) φ₀ = σ.

Write q_x = q cos θ and q_y = q sin θ. Then

φ₀ = σ/[2ε₀ q ε_2D(q, θ)],

ε_2D(q, θ) = 1 + q (r_x cos²θ + r_y sin²θ). (12)

Without the layer the amplitude would be σ/(2ε₀ q), so ε_2D is the factor by which the layer reduces the potential. For a wave along x with q = 1/r_x this factor is 2, which gives r_x its meaning as a screening length. The same holds for y.

The anisotropy of the layer is measured by r_x/r_y = (K_x − 1)/(K_y − 1), which does not depend on c. The ratio K_x/K_y does depend on c and tends to 1 as vacuum is added.

**6. Illustration: a model phosphorene layer**

Consider a model phosphorene layer with in-plane principal axes x and y. All input values are assumed parameters of the model. In a cell of assumed period c = 20 Å, the assumed cell permittivities are K_x = 3.6, K_y = 3.2 and K_z = 1.3.

*Screening lengths.* Equation (10) gives

r_x = 26.0 Å, r_y = 22.0 Å, r_x/r_y = 1.18.

The ratio of the cell permittivities, K_x/K_y = 1.12, is smaller and understates the anisotropy of the layer's screening lengths.

*Slab profile.* Equation (8) gives b = 4.62 Å, so any admissible thickness exceeds this value. Two assumed choices of d give, through (7) and (8):

- d = 5.5 Å: ε_sx = 10.5, ε_sy = 9.00, ε_sz = 6.22
- d = 6.5 Å: ε_sx = 9.00, ε_sy = 7.77, ε_sz = 3.45

Both slabs reproduce the same cell data and the same r_x and r_y. The permittivities in a profile must therefore be used with the thickness for which they were obtained.

*Change of period.* For an assumed larger period of 30 Å, the c-independent combinations in (3) and (4) predict

K_x = 2.73, K_y = 2.47, K_z = 1.18.

Inserting the new K_x and K_y into (10) together with the new period returns the screening lengths found above.

*Screening by the isolated sheet.* At an assumed wave number q = 0.02 Å⁻¹, equation (12) gives ε_2D = 1.52 for a wave along x and ε_2D = 1.44 for a wave along y. In the sheet limit, the potential of a charge wave in this model layer is thus reduced more strongly when the wave runs along x.